# Recovering Nucleation History from the Radii of Isolated Islands: verification in Python

```python
"""
Nucleation history from the final radii of isolated islands (area-selective ALD).

Result under test: with h = M^-1 c / A, the nucleation rate J solves
    J_k = h_k exp(sum_j E_kj J_j),
and its covariance is T Cov(h) T^t with T = (diag(1/J) - E)^-1 diag(1/h).

Symbols
  J_k  nuclei per uncovered area in cycle k (nm^-2)
  h_k  density of islands born in cycle k that touch no other at the end (nm^-2)
  c_i  counted isolated islands in radius bin i;  A  counted area (nm^2)
  M    probability that an island born in cycle k is sized into bin i
  E_kj area in which a nucleus of cycle j would keep one of cycle k from forming
       or from ending as an isolated island
The simulation places nuclei in the plane and uses none of these formulas.
Images are periodic in the simulation, which stands for a guard border.
"""
import numpy as np
from scipy.spatial import cKDTree
from scipy.stats import norm

rng = np.random.default_rng(20240)

# Rough regime of tungsten ALD on SiO2; the history itself is a chosen model.
N = 12
growth = 0.6          # nm per cycle
r_start = 0.5         # nm
sizing = 0.2          # nm, standard deviation
side = 500.0          # nm
images = 16
A = images * side**2
cycle = np.arange(1, N + 1)
unit = 1e9 / 1e14     # 1e9 cm^-2 expressed in nm^-2
J_true = unit * (1.5 + 5.0 * np.exp(-(cycle - 1) / 1.5) + 0.3 * (cycle - 1))


def final_radii(g):
    return r_start + g * (N - cycle)


def contact_area(g):
    R = final_radii(g)
    return np.pi * (R[:, None] + R[None, :])**2


def exclusion_area(g):
    steps = cycle[None, :] - 1 - cycle[:, None]
    rho = np.where(steps >= 0, r_start + g * steps, 0.0)
    return contact_area(g) - np.pi * rho**2


def response(radii, spread):
    """Rows: bins centred on the nominal radii; columns: birth cycles."""
    centre = final_radii(growth)
    upper = centre + growth / 2
    lower = centre - growth / 2
    upper[0] = np.inf
    lower[-1] = -np.inf
    return (norm.cdf((upper[:, None] - radii) / spread)
            - norm.cdf((lower[:, None] - radii) / spread))


R = final_radii(growth)
C = contact_area(growth)
E = exclusion_area(growth)
M = response(R, sizing)
M_inv = np.linalg.inv(M)


def solve_history(h):
    J = h.copy()
    for _ in range(80):
        J = h * np.exp(E @ J)
    return J


def reconstruct(counts):
    h = M_inv @ counts / A
    return h, solve_history(h)


def sensitivity(h, J):
    return np.linalg.solve(np.diag(1 / J) - E, np.diag(1 / h))


def covariance(counts):
    h, J = reconstruct(counts)
    cov_h = M_inv @ np.diag(counts) @ M_inv.T / A**2 - np.outer(h, h) * C / A
    T = sensitivity(h, J)
    return T @ cov_h @ T.T


def simulate():
    """Return isolated islands per image and birth cycle, and the histogram."""
    born = np.repeat(cycle, rng.poisson(J_true * A))
    n = born.size
    image = rng.integers(0, images, n)
    xy = rng.random((n, 2)) * side
    # Images are stacked far apart along a third axis so they never interact.
    points = np.column_stack([xy, image * 1000.0])
    tree = cKDTree(points, boxsize=[side, side, (images + 1) * 1000.0])
    pairs = tree.query_pairs(2 * R[0], output_type="ndarray")
    i, j = pairs.min(axis=1), pairs.max(axis=1)
    gap = np.abs(xy[i] - xy[j])
    gap = np.minimum(gap, side - gap)
    distance = np.hypot(gap[:, 0], gap[:, 1])
    # A nucleus that lands on an island already present does not form.
    radius_then = r_start + growth * (born[j] - 1 - born[i])
    buried = np.flatnonzero((born[j] > born[i]) & (distance < radius_then))
    alive = np.ones(n, dtype=bool)
    for p in buried[np.argsort(j[buried], kind="stable")]:
        if alive[i[p]]:
            alive[j[p]] = False
    final = r_start + growth * (N - born)
    touch = alive[i] & alive[j] & (distance < final[i] + final[j])
    isolated = alive.copy()
    isolated[i[touch]] = False
    isolated[j[touch]] = False
    key = image[isolated] * N + born[isolated] - 1
    by_image = np.bincount(key, minlength=images * N).reshape(images, N)
    measured = final[isolated] + sizing * rng.standard_normal(isolated.sum())
    age = np.clip(np.rint((measured - r_start) / growth), 0, N - 1).astype(int)
    histogram = np.bincount(N - 1 - age, minlength=N)
    return by_image, histogram


runs = 1000
per_image = np.empty((runs, images, N))
histograms = np.empty((runs, N))
for run in range(runs):
    per_image[run], histograms[run] = simulate()

# Isolated densities: simulation against the exponential law.
h_true = J_true * np.exp(-E @ J_true)
h_sim = per_image.sum(axis=1).mean(axis=0) / A
law_error = h_sim / h_true - 1
assert np.max(np.abs(law_error)) < 0.015
h_no_burial = J_true * np.exp(-C @ J_true)
no_burial_error = h_sim / h_no_burial - 1
assert abs(law_error[0]) < abs(no_burial_error[0])

# Isolated islands are counted with less than Poisson variance.
totals = per_image.sum(axis=2).ravel()
fano_sim = totals.var(ddof=1) / totals.mean()
fano_law = 1 - h_true @ C @ h_true / h_true.sum()
assert abs(fano_sim - fano_law) < 0.045
assert abs(fano_sim - fano_law) < abs(fano_sim - 1)

# Recovered history over all simulated data sets.
_, J_all = reconstruct(histograms.T)
mean_bias = J_all.mean(axis=1) / J_true - 1
assert np.max(np.abs(mean_bias)) < 0.025
cov_law = covariance(M @ h_true * A)
sd_law = np.sqrt(np.diag(cov_law))
cov_sim = np.cov(J_all)
sd_sim = np.sqrt(np.diag(cov_sim))
assert np.max(np.abs(sd_sim / sd_law - 1)) < 0.12
corr_law = cov_law / np.outer(sd_law, sd_law)
corr_sim = cov_sim / np.outer(sd_sim, sd_sim)
assert np.max(np.abs(corr_sim - corr_law)) < 0.15

# Error bars computed from each data set alone.
inside, chi_square = [], []
for run in range(runs):
    cov = covariance(histograms[run])
    deviation = J_all[:, run] - J_true
    inside.append(np.abs(deviation) < np.sqrt(np.diag(cov)))
    chi_square.append(deviation @ np.linalg.solve(cov, deviation))
coverage = np.mean(inside)
mean_chi = np.mean(chi_square)
assert abs(coverage - (2 * norm.cdf(1) - 1)) < 0.025
assert abs(mean_chi - N) < 0.9

# Sensitivity matrix against finite differences of the solved history.
T_law = sensitivity(h_true, J_true)
T_num = np.empty((N, N))
for k in range(N):
    step = np.zeros(N)
    step[k] = 1e-4 * h_true[k]
    T_num[:, k] = (solve_history(h_true + step)
                   - solve_history(h_true - step)) / (2 * step[k])
assert np.allclose(T_num, T_law, rtol=1e-5, atol=1e-7)
spectral = np.max(np.abs(np.linalg.eigvals(J_true[:, None] * E)))
assert spectral < 1


def alternating_direct(width, spread, offsets=(0.0,)):
    m = np.arange(-60, 61)
    sign = np.where(m % 2 == 0, 1.0, -1.0)
    parts = [np.sum(sign * (norm.cdf(((m + 0.5) * width - o) / spread)
                            - norm.cdf(((m - 0.5) * width - o) / spread)))
             for o in offsets]
    return np.mean(parts)


def alternating_series(width, spread):
    n = np.arange(40)
    odd = 2 * n + 1
    return 4 / np.pi * np.sum((-1.0)**n / odd
                              * np.exp(-(odd * np.pi * spread / width)**2 / 2))


oxide_growth, group = 0.1, 6
for g in (growth, sizing, oxide_growth):
    assert np.isclose(alternating_direct(g, sizing),
                      alternating_series(g, sizing), rtol=1e-5, atol=0)
noise_metal = 1 / alternating_series(growth, sizing)
noise_oxide = 1 / alternating_series(oxide_growth, sizing)
offsets = (np.arange(group) - (group - 1) / 2) * oxide_growth
noise_group = 1 / alternating_direct(group * oxide_growth, sizing, offsets)

# Effects left out of the model, as shifts of the recovered history.
growth_error, growth_spread, missed, zone = 0.02, 0.05, 0.20, 1.0
g_actual = growth * (1 + growth_error)
h_actual = J_true * np.exp(-exclusion_area(g_actual) @ J_true)
shift_g = reconstruct(A * response(final_radii(g_actual), sizing) @ h_actual)[1]
shift_g = (shift_g - J_true) / sd_law
wide = np.sqrt(sizing**2 + growth_spread**2 * (N - cycle))
shift_s = (reconstruct(A * response(R, wide) @ h_true)[1] - J_true) / sd_law
seen = M @ h_true * A
seen[-1] *= 1 - missed
shift_m = reconstruct(seen)[1] / J_true - 1
rho_last = r_start + growth * (N - 1 - cycle[:-1])
depleted = np.sum(J_true[:-1] * np.pi * ((rho_last + zone)**2 - rho_last**2))
edge_loss = 1 - (1 - 2 * R[0] / side)**2

# One synthetic data set, inverted as a user would.
counts = histograms[0]
h_one, J_one = reconstruct(counts)
cov_one = covariance(counts)
sd_one = np.sqrt(np.diag(cov_one))
corr_one = cov_one / np.outer(sd_one, sd_one)
total_sd = np.sqrt(cov_one.sum())

print(f"cycles {N}; radial growth {growth} nm/cycle; start radius {r_start} nm")
print(f"sizing error {sizing} nm; {images} images of side {side:.0f} nm")
print(f"counted area A = {A:.3e} nm^2; guard border {2 * R[0]:.1f} nm")
print("One data set; rates J in 1e9 cm^-2 per cycle:")
print("k  R(nm) count unfolded     h/J     J +- error  true J")
for k in range(N):
    print(f"{k + 1:2d} {R[k]:5.1f} {counts[k]:5.0f} {h_one[k] * A:8.1f}"
          f" {h_one[k] / J_one[k]:8.4f} {J_one[k] / unit:7.2f} +-"
          f" {sd_one[k] / unit:4.2f} {J_true[k] / unit:7.2f}")
print(f"isolated islands counted: {counts.sum():.0f}")
print(f"sum of J: {J_one.sum() / unit:.2f} +- {total_sd / unit:.2f} 1e9 cm^-2")
print(f"true sum of J: {J_true.sum() / unit:.2f} 1e9 cm^-2")
print(f"sum error if correlations ignored:"
      f" {np.sqrt(np.sum(sd_one**2)) / unit:.2f} 1e9 cm^-2")
print(f"correlation of J_6 with J_7: {corr_one[5, 6]:.3f}")
print(f"correlation of J_6 with J_8: {corr_one[5, 7]:.3f}")
print(f"chi-square of this data set: {chi_square[0]:.2f} for {N} rates")
print(f"E_1,12 = {E[0, -1]:.2f} nm^2; E_12,1 = {E[-1, 0]:.2f} nm^2")
print(f"sizing response, own bin {M[5, 5]:.4f}, next bin {M[6, 5]:.4f}")
print(f"spectral radius of diag(J)E: {spectral:.4f}")
print(f"Tests over {runs} simulated data sets:")
print(f"largest error of isolation law: {100 * np.max(np.abs(law_error)):.2f} %")
print(f"cycle-1 error with, without burial term: {100 * law_error[0]:.2f},"
      f" {100 * no_burial_error[0]:.2f} %")
print(f"count variance/mean: simulated {fano_sim:.3f}, formula {fano_law:.3f}")
print(f"largest mean bias of J: {100 * np.max(np.abs(mean_bias)):.2f} %")
print(f"simulated/predicted error of J: {np.min(sd_sim / sd_law):.3f}"
      f" to {np.max(sd_sim / sd_law):.3f}")
print(f"one-sigma coverage {coverage:.4f}; mean chi-square {mean_chi:.2f}")
print("Noise factor of a cycle-to-cycle alternation, unbounded chain of cycles:")
print(f"growth {growth} nm/cycle: {noise_metal:.3f}")
print(f"growth {oxide_growth} nm/cycle: {noise_oxide:.2e}")
print(f"same, groups of {group} cycles: {noise_group:.3f}")
print("Effects left out (shifts in units of the error bar where stated):")
print(f"no contact correction, cycle 1: {100 * (h_true[0] / J_true[0] - 1):.1f} %"
      f" = {(h_true[0] - J_true[0]) / sd_law[0]:.2f} error bars")
worst_g, worst_s = np.argmax(np.abs(shift_g)), np.argmax(np.abs(shift_s))
print(f"growth rate {100 * growth_error:.0f} % higher: {shift_g[worst_g]:.2f}"
      f" error bars, at cycle {worst_g + 1}")
print(f"growth spread {growth_spread} nm per root cycle: {shift_s[worst_s]:.2f}"
      f" error bars, at cycle {worst_s + 1}")
print(f"{100 * missed:.0f} % of smallest bin missed, contacts still seen: J_12 {100 * shift_m[-1]:.1f} %,"
      f" J_11 {100 * shift_m[-2]:.1f} %, J_1 {100 * shift_m[0]:.2f} %")
print(f"{zone:.0f} nm depletion zone removes {100 * depleted:.2f} %"
      " of the area at cycle 12")
print(f"largest islands centred in the image but cut by its edges, no guard: {100 * edge_loss:.1f} %")
print("done: every assertion held")
```

Running it gives:

```
cycles 12; radial growth 0.6 nm/cycle; start radius 0.5 nm
sizing error 0.2 nm; 16 images of side 500 nm
counted area A = 4.000e+06 nm^2; guard border 14.2 nm
One data set; rates J in 1e9 cm^-2 per cycle:
k  R(nm) count unfolded     h/J     J +- error  true J
 1   7.1   213    217.8   0.8431    6.46 +- 0.48    6.50
 2   6.5   150    146.3   0.8553    4.28 +- 0.42    4.37
 3   5.9   130    130.6   0.8676    3.76 +- 0.39    3.42
 4   5.3   108    105.9   0.8797    3.01 +- 0.35    3.08
 5   4.7   113    112.8   0.8917    3.16 +- 0.35    3.05
 6   4.1   123    122.6   0.9035    3.39 +- 0.36    3.18
 7   3.5   137    138.2   0.9149    3.78 +- 0.38    3.39
 8   2.9   137    135.3   0.9260    3.65 +- 0.37    3.65
 9   2.3   159    157.7   0.9365    4.21 +- 0.40    3.92
10   1.7   195    199.3   0.9464    5.26 +- 0.43    4.21
11   1.1   177    176.5   0.9556    4.62 +- 0.41    4.51
12   0.5   162    161.0   0.9638    4.17 +- 0.36    4.80
isolated islands counted: 1804
sum of J: 49.76 +- 1.24 1e9 cm^-2
true sum of J: 48.07 1e9 cm^-2
sum error if correlations ignored: 1.36 1e9 cm^-2
correlation of J_6 with J_7: -0.148
correlation of J_6 with J_8: 0.023
chi-square of this data set: 13.08 for 12 rates
E_1,12 = 48.73 nm^2; E_12,1 = 181.46 nm^2
sizing response, own bin 0.8664, next bin 0.0668
spectral radius of diag(J)E: 0.1235
Tests over 1000 simulated data sets:
largest error of isolation law: 0.38 %
cycle-1 error with, without burial term: -0.24, 2.05 %
count variance/mean: simulated 0.929, formula 0.910
largest mean bias of J: 0.50 %
simulated/predicted error of J: 0.956 to 1.043
one-sigma coverage 0.6788; mean chi-square 12.29
Noise factor of a cycle-to-cycle alternation, unbounded chain of cycles:
growth 0.6 nm/cycle: 1.365
growth 0.1 nm/cycle: 2.94e+08
same, groups of 6 cycles: 2.107
Effects left out (shifts in units of the error bar where stated):
no contact correction, cycle 1: -15.2 % = -2.07 error bars
growth rate 2 % higher: 1.90 error bars, at cycle 1
growth spread 0.05 nm per root cycle: -0.33 error bars, at cycle 1
20 % of smallest bin missed, contacts still seen: J_12 -21.5 %, J_11 1.8 %, J_1 -0.05 %
1 nm depletion zone removes 1.12 % of the area at cycle 12
largest islands centred in the image but cut by its edges, no guard: 5.6 %
done: every assertion held
```
